# Wagner's boundary-layer criterion for the active-to-passive transition of silicon: verification in Python

```python
"""Active-to-passive transition of silicon in a dilute O2 / inert gas stream.

Result under test:
    p_O2* = (1/2) * sqrt(D_SiO / D_O2) * p_eq
p_O2* : O2 pressure far from the surface at which bare silicon turns passive
p_eq  : SiO pressure in equilibrium with Si(s) + SiO2(s)
D_X   : diffusivity of species X in the carrier gas
The square root belongs to layers whose thickness grows as sqrt(D).
For thickness proportional to D**n the exponent 1/2 becomes 1 - n.
Main test: the coupled O2 and SiO transport equations are marched along the
surface numerically, with no film thickness supplied.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse import csc_matrix

R, kB, torr = const.R, const.k, const.torr

# Rough, round inputs in the regime of silicon annealed in argon
T = 1400.0                 # K
P_total = 760.0            # Torr
dH, dS = 680e3, 330.0      # J/mol, J/(mol K) for Si + SiO2 -> 2 SiO
D_O2 = 2.8                 # cm2/s
D_SiO = 0.64 * D_O2        # cm2/s
speed, length = 100.0, 10.0  # cm/s, cm
viscosity = 2.0            # kinematic, cm2/s
V_Si = 12.0                # molar volume of silicon, cm3/mol
uptake = 0.1               # fraction of O2 impacts that react
diameter = 3.6e-8          # collision diameter, cm
M_O2, M_SiO = 0.032, 0.044  # kg/mol


def p_equilibrium(temp, shift=0.0):
    """SiO pressure in Torr; shift is added to the reaction free energy."""
    dG = dH - temp * dS + shift
    return const.bar / torr * np.exp(-dG / (2 * R * temp))


def threshold(p_eq, ratio, n=0.5):
    return 0.5 * ratio ** (1 - n) * p_eq


# ---- Equilibrium: minimize the free energy of SiO gas in a closed box ----
p_eq = p_equilibrium(T)
p_eq_bar = p_eq * torr / const.bar
half_dG = (dH - T * dS) / (2 * R * T)


def box_free_energy(p):
    # gas at pressure p (bar); the rest has condensed as Si + SiO2
    return p * (half_dG + np.log(p) - 1)


for start in (5.0, 0.5):
    p_start = start * p_eq_bar
    best = minimize_scalar(box_free_energy, bounds=(0, p_start),
                           method="bounded", options={"xatol": 1e-12})
    expected = min(p_start, p_eq_bar)
    assert abs(best.x / expected - 1) < 1e-4


# ---- Coupled transport along the surface, no film thickness assumed ----
def march(d_ox, d_sio, velocity_integral, n_cells=300):
    """Wall SiO (per unit bulk O2) and O2 wall flux at length/10 and length."""
    y = 4.5 * np.sinh(5 * np.linspace(0, 1, n_cells + 1)) / np.sinh(5)
    g = 1 / np.diff(y)
    edges = np.concatenate(([0], (y[1:] + y[:-1]) / 2, [y[-1]]))
    carried = np.diff(velocity_integral(edges))
    K = np.zeros((n_cells + 1, n_cells + 1))
    for i in range(n_cells):
        K[i, i] -= g[i]
        K[i, i + 1] += g[i]
        K[i + 1, i + 1] -= g[i]
        K[i + 1, i] += g[i]
    K /= carried[:, None]
    n_ox = n_cells - 1                     # O2 unknowns; O2 = 0 at the wall
    A = np.zeros((n_ox + n_cells, n_ox + n_cells))
    A[:n_ox, :n_ox] = d_ox * K[1:-1, 1:-1]
    A[n_ox:, n_ox:] = d_sio * K[:-1, :-1]
    A[n_ox, 0] = 2 * d_ox * g[0] / carried[0]  # one O2 makes two SiO
    source = np.zeros(n_ox + n_cells)
    source[:n_ox] = d_ox * K[1:-1, -1]     # bulk O2 = 1, bulk SiO = 0
    A = csc_matrix(A)
    start = np.concatenate((np.ones(n_ox), np.zeros(n_cells)))
    sol = solve_ivp(lambda x, c: A @ c + source, (0, length), start,
                    method="BDF", jac=A, rtol=1e-6, atol=1e-9,
                    t_eval=[length / 10, length])
    assert sol.success
    return sol.y[n_ox], d_ox * g[0] * sol.y[0]


def plug(y):
    return speed * y


def shear(y):
    return 200.0 * y ** 2 / 2              # no-slip wall, 200 per second


marched = {}
for ratio in (0.64, 0.25):
    for name, flow, n in (("plug", plug, 1 / 2), ("shear", shear, 1 / 3)):
        wall_sio, flux = march(D_O2, ratio * D_O2, flow)
        found = 1 / wall_sio               # threshold / p_eq
        assert np.all(np.abs(found / threshold(1, ratio, n) - 1) < 5e-3)
        marched[name, ratio] = found[-1]
        if name == "plug":
            x = np.array([length / 10, length])
            layer = np.sqrt(np.pi * D_O2 * x / speed)
            assert np.all(np.abs(D_O2 / flux / layer - 1) < 5e-3)

# ---- Worked example ----
ratio = D_SiO / D_O2
p_star = threshold(p_eq, ratio)
delta_O2 = np.sqrt(np.pi * D_O2 * length / speed)
delta_SiO = np.sqrt(np.pi * D_SiO * length / speed)
per_torr = torr / (R * T) * 1e-6           # mol/cm3 per Torr
J_O2 = D_O2 * p_star * per_torr / delta_O2
J_SiO = D_SiO * p_eq * per_torr / delta_SiO
assert abs(J_SiO / (2 * J_O2) - 1) < 1e-10
loss = J_SiO * V_Si * 1e7 * 60             # nm/min

# ---- Laminar flat-plate layer at the actual Schmidt numbers ----
eta_max = 12.0


def blasius(eta, f):
    return [f[1], f[2], -0.5 * f[0] * f[2]]


trial = solve_ivp(blasius, (0, eta_max), [0, 0, 1], rtol=1e-10, atol=1e-12)
wall_shear = trial.y[1, -1] ** -1.5
plate = solve_ivp(blasius, (0, eta_max), [0, 0, wall_shear], rtol=1e-10,
                  atol=1e-13, dense_output=True)
assert abs(plate.y[1, -1] - 1) < 1e-6


def wall_gradient(schmidt):
    def shape(eta):
        return (max(plate.sol(eta)[2], 0) / wall_shear) ** schmidt
    return 1 / quad(shape, 0, eta_max, epsabs=1e-9, limit=200)[0]


Sc_O2, Sc_SiO = viscosity / D_O2, viscosity / D_SiO
p_plate = 0.5 * p_eq * ratio * wall_gradient(Sc_SiO) / wall_gradient(Sc_O2)
n_plate = 1 - np.log(2 * p_plate / p_eq) / np.log(ratio)
assert threshold(p_eq, ratio, 1 / 3) < p_plate < p_star

# ---- Net molar flow away from the wall ----
r = np.sqrt(ratio)


def net_flow_threshold(y_eq):
    return np.expm1(-r * np.log1p(-y_eq / 2))


for y_eq in (0.02, 0.3):
    # integrate both species' film equations with the convective term kept
    J = D_SiO / delta_SiO * quad(lambda y: 1 / (2 - y), 0, y_eq)[0]
    film = solve_ivp(lambda z, x: J * (1 + x) / D_O2, (0, delta_O2), [0.0],
                     rtol=1e-10, atol=1e-13)
    assert abs(film.y[0, -1] / net_flow_threshold(y_eq) - 1) < 1e-7
shift_flow = net_flow_threshold(p_eq / P_total) * P_total / p_star - 1

# ---- Finite O2 uptake at the wall (x = length, SiO release unhindered) ----
k_wall = uptake * np.sqrt(R * T / (2 * np.pi * M_O2)) * 100   # cm/s
k_layer = D_O2 / delta_O2
needed = D_SiO * p_eq / (2 * delta_SiO)
bulk, wall = np.linalg.solve([[k_layer, -k_layer], [0, k_wall]],
                             [needed, needed])
assert abs(bulk / (p_star * (1 + k_layer / k_wall)) - 1) < 1e-9
shift_uptake = bulk / p_star - 1


# ---- SiO burning to SiO2 smoke inside a common film ----
def smoke_factor(Da):
    """Threshold divided by its value without gas-phase burning."""
    def rhs(z, v):
        burn = Da * v[0] * v[2]
        return np.vstack((v[1], burn, v[3], burn))

    def ends(a, b):                        # v = SiO, SiO', O2, O2'
        return np.array([a[0] - 1, a[2], a[1] + a[3], b[0]])

    z = np.linspace(0, 1, 41)
    guess = np.vstack((1 - z, -np.ones_like(z), z, np.ones_like(z)))
    sol = solve_bvp(rhs, ends, z, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.y[2, -1]


assert abs((smoke_factor(0.02) - 1) / (0.02 / 6) - 1) < 0.02
smoke_1, smoke_10 = smoke_factor(1.0), smoke_factor(10.0)
assert 1 < smoke_1 < smoke_10
n_eq = p_eq * torr / (kB * T) * 1e-6       # SiO molecules per cm3
k_smoke = 2 * D_O2 / (delta_O2 ** 2 * n_eq)
reduced = M_O2 * M_SiO / (M_O2 + M_SiO) / const.N_A
k_collision = (np.pi * diameter ** 2
               * np.sqrt(8 * kB * T / (np.pi * reduced)) * 100)
barrier = kB * T / const.e * np.log(k_collision / k_smoke)

# ---- Other sizes ----
free_path = kB * T / (np.sqrt(2) * np.pi * (diameter * 1e-2) ** 2
                      * P_total * torr) * 1e9   # nm
knudsen = free_path * 1e-7 / delta_O2
axial = D_O2 / (speed * length)
dG_factor = p_equilibrium(T, -10e3) / p_eq
assert knudsen < 1e-3 and axial < 0.01

print(f"Temperature: {T:.0f} K; total pressure: {P_total:.0f} Torr")
print(f"Reaction enthalpy (rough): {dH/1e3:.0f} kJ/mol")
print(f"Reaction entropy (rough): {dS:.0f} J/(mol K)")
print(f"Reaction free energy: {(dH - T*dS)/1e3:.1f} kJ/mol")
print(f"D_O2: {D_O2:.2f} cm2/s; D_SiO: {D_SiO:.3f} cm2/s")
print(f"D_SiO/D_O2: {ratio:.2f}; square root: {r:.2f}")
print(f"Gas speed: {speed:.0f} cm/s; distance: {length:.0f} cm")
print(f"Equilibrium SiO pressure: {p_eq:.4f} Torr")
print(f"Threshold O2 pressure: {p_star:.4f} Torr")
print(f"Threshold O2 pressure: {p_star*torr:.2f} Pa")
print(f"Threshold O2 fraction: {p_star/P_total*1e6:.1f} ppm")
print(f"O2 layer thickness, plug flow: {delta_O2:.3f} cm")
print(f"SiO layer thickness, plug flow: {delta_SiO:.3f} cm")
print(f"O2 flux at threshold, plug flow: {J_O2:.3e} mol/(cm2 s)")
print(f"SiO flux at threshold, plug flow: {J_SiO:.3e} mol/(cm2 s)")
print(f"Silicon molar volume (rough): {V_Si:.0f} cm3/mol")
print(f"Silicon loss at threshold, plug flow: {loss:.1f} nm/min")
for (name, q), value in marched.items():
    n = 1 / 2 if name == "plug" else 1 / 3
    print(f"Threshold/p_eq, {name} flow, D ratio {q:.2f}: marched "
          f"{value:.4f}, formula {threshold(1, q, n):.4f}")
for temp in (1300.0, 1400.0, 1500.0, 1600.0):
    pe = p_equilibrium(temp)
    print(f"At {temp:.0f} K: p_eq {pe:.3e} Torr, "
          f"threshold {threshold(pe, ratio):.3e} Torr")
print(f"Kinematic viscosity (rough): {viscosity:.1f} cm2/s")
print(f"Schmidt numbers: O2 {Sc_O2:.3f}, SiO {Sc_SiO:.3f}")
print(f"Flat-plate threshold: {p_plate:.4f} Torr")
print(f"Flat-plate thickness exponent n: {n_plate:.3f}")
print(f"Flat-plate shift of threshold: {100*(p_plate/p_star-1):.1f} %")
print(f"Net-flow shift of threshold, fixed film: {100*shift_flow:.4f} %")
print(f"Assumed O2 uptake probability: {uptake:.1f}")
print(f"Finite-uptake shift of threshold, plug flow: {100*shift_uptake:.3f} %")
print(f"Axial diffusion D/(U L): {axial:.4f}")
print(f"Mean free path: {free_path:.0f} nm; over layer: {knudsen:.1e}")
print(f"Smoke factor on threshold, fixed film, Da = 1: {smoke_1:.3f}")
print(f"Smoke factor on threshold, fixed film, Da = 10: {smoke_10:.3f}")
print(f"Rate coefficient for Da = 1, plug flow: {k_smoke:.2e} cm3/s")
print(f"Collision rate coefficient: {k_collision:.2e} cm3/s")
print(f"Barrier that gives Da = 1, plug flow: {barrier:.2f} eV")
print(f"Threshold factor if free energy is 10 kJ/mol lower: {dG_factor:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature: 1400 K; total pressure: 760 Torr
Reaction enthalpy (rough): 680 kJ/mol
Reaction entropy (rough): 330 J/(mol K)
Reaction free energy: 218.0 kJ/mol
D_O2: 2.80 cm2/s; D_SiO: 1.792 cm2/s
D_SiO/D_O2: 0.64; square root: 0.80
Gas speed: 100 cm/s; distance: 10 cm
Equilibrium SiO pressure: 0.0643 Torr
Threshold O2 pressure: 0.0257 Torr
Threshold O2 pressure: 3.43 Pa
Threshold O2 fraction: 33.9 ppm
O2 layer thickness, plug flow: 0.938 cm
SiO layer thickness, plug flow: 0.750 cm
O2 flux at threshold, plug flow: 8.797e-10 mol/(cm2 s)
SiO flux at threshold, plug flow: 1.759e-09 mol/(cm2 s)
Silicon molar volume (rough): 12 cm3/mol
Silicon loss at threshold, plug flow: 12.7 nm/min
Threshold/p_eq, plug flow, D ratio 0.64: marched 0.4002, formula 0.4000
Threshold/p_eq, shear flow, D ratio 0.64: marched 0.3713, formula 0.3713
Threshold/p_eq, plug flow, D ratio 0.25: marched 0.2501, formula 0.2500
Threshold/p_eq, shear flow, D ratio 0.25: marched 0.1984, formula 0.1984
At 1300 K: p_eq 6.801e-03 Torr, threshold 2.720e-03 Torr
At 1400 K: p_eq 6.432e-02 Torr, threshold 2.573e-02 Torr
At 1500 K: p_eq 4.508e-01 Torr, threshold 1.803e-01 Torr
At 1600 K: p_eq 2.477e+00 Torr, threshold 9.910e-01 Torr
Kinematic viscosity (rough): 2.0 cm2/s
Schmidt numbers: O2 0.714, SiO 1.116
Flat-plate threshold: 0.0241 Torr
Flat-plate thickness exponent n: 0.353
Flat-plate shift of threshold: -6.4 %
Net-flow shift of threshold, fixed film: 0.0038 %
Assumed O2 uptake probability: 0.1
Finite-uptake shift of threshold, plug flow: 0.124 %
Axial diffusion D/(U L): 0.0028
Mean free path: 331 nm; over layer: 3.5e-05
Smoke factor on threshold, fixed film, Da = 1: 1.178
Smoke factor on threshold, fixed film, Da = 10: 3.158
Rate coefficient for Da = 1, plug flow: 1.43e-14 cm3/s
Collision rate coefficient: 5.15e-10 cm3/s
Barrier that gives Da = 1, plug flow: 1.27 eV
Threshold factor if free energy is 10 kJ/mol lower: 1.54
ALL CHECKS PASSED
```
